QUESTION: Why is the stress tensor symmetric, and where does the extra term in a spherical wall come from?

I am modelling a gas-filled spherical void in a tungsten contact, where the metal around the void acts as a thick-walled vessel. My notes start from

∂_j σ_ij + ρ b_i = ρ Dv_i/Dt and σ_ij = σ_ji.

Does the second statement follow from the first, or is it a separate law? Why does the radial equation for the wall contain a term without a derivative? And would the stresses change if the wall were tungsten carbide, with the same shape and the same pressure?

ANSWER

The symmetry is a separate consequence: it comes from the balance of angular momentum. The problems below build both statements and then use them in the wall.

Conventions. Components are Cartesian in an inertial frame, repeated indices are summed, and ε_123 = +1. The first index of σ_ij names the force component and the second the surface normal, so the traction on a surface with outward unit normal n is t_i = σ_ij n_j (Cauchy's stress theorem). Tension is positive. ρ is the mass density, v the velocity, b the body force per mass, and D/Dt = ∂_t + v_j ∂_j. V(t) is a bounded region that moves with the material, and S(t) is its piecewise smooth surface. The fields are smooth enough for every derivative below to be continuous, and b and the body couple are continuous.

PROBLEM 1. Moving the time derivative inside

Show that mass conservation gives d/dt ∫_V ρf dV = ∫_V ρ Df/Dt dV for any smooth f.

Solution. Reynolds' transport theorem for a material region reads

d/dt ∫_V g dV = ∫_V [∂_t g + ∂_j(g v_j)] dV.

Put g = ρf and apply the product rule:

∂_t(ρf) + ∂_j(ρf v_j) = f [∂_t ρ + ∂_j(ρ v_j)] + ρ [∂_t f + v_j ∂_j f].

The first bracket vanishes by mass conservation. The second is Df/Dt, which proves the claim. The density may vary in space and time.

PROBLEM 2. The equation of motion

The momentum of every material region changes at the rate of the total force on it:

d/dt ∫_V ρ v_i dV = ∮_S σ_ij n_j dS + ∫_V ρ b_i dV.

Derive the local equation.

Solution. Problem 1 with f = v_i turns the left side into ∫_V ρ Dv_i/Dt dV. The divergence theorem turns the surface term into ∫_V ∂_j σ_ij dV. Hence

∫_V [ρ Dv_i/Dt − ∂_j σ_ij − ρ b_i] dV = 0 for every region V.

Suppose the bracket were positive at some point. By continuity it would be positive in a small ball around that point, and the integral over the ball would be positive, which contradicts the balance. The same argument excludes a negative value. Therefore

∂_j σ_ij + ρ b_i = ρ Dv_i/Dt.

This is Cauchy's equation of motion. Its derivation did not use σ_ij = σ_ji.

PROBLEM 3. What angular momentum adds

Let the material also carry an intrinsic spin s_i per mass, a body couple m_i per volume, and a couple stress M_il that transmits the couple M_il n_l per area. Find the local balance of angular momentum, and state when σ is symmetric.

Solution. About the fixed origin the balance is

d/dt ∫_V ρ(ε_ijk x_j v_k + s_i) dV = ∮_S (ε_ijk x_j σ_kl + M_il) n_l dS + ∫_V (ρ ε_ijk x_j b_k + m_i) dV.

Left side: use Problem 1 and Dx_j/Dt = v_j. The term ε_ijk v_j v_k is zero, because ε is antisymmetric in j and k. What remains is

∫_V ρ(ε_ijk x_j Dv_k/Dt + Ds_i/Dt) dV.

Surface term: the divergence theorem and ∂_l x_j = δ_lj give

∫_V [ε_ijk σ_kj + ε_ijk x_j ∂_l σ_kl + ∂_l M_il] dV.

Collect all terms that contain x_j. They form ε_ijk x_j (∂_l σ_kl + ρ b_k − ρ Dv_k/Dt), which vanishes by Problem 2. Localising the rest as before gives

ε_ijk σ_kj + ∂_l M_il + m_i = ρ Ds_i/Dt.

Without couple stress and spin this becomes ε_ijk σ_kj + m_i = 0. Its third component reads σ_21 − σ_12 + m_3 = 0, so

σ_12 − σ_21 = m_3, and cyclically for the other two pairs.

If the body couple is absent as well, then σ_ij = σ_ji.

A cube shows why Problem 2 alone cannot deliver this. Take a uniform stress in a body at rest with b = 0. Every derivative ∂_j σ_ij is zero, so the equation of motion is satisfied whatever σ_12 and σ_21 are. Yet the tractions on a cube of edge L exert the torque (σ_21 − σ_12) L³ about the x_3 axis through its centre. With no couple or spin to balance that torque, the two shear components must be equal.

PROBLEM 4. The radial equation

From here on, body couples, couple stresses and spin are absent. Let all fields be unchanged by rotations about the centre of the void, and let v and b be radial. Reduce the equation of motion to one equation in r.

Solution. Let n = x/r be the radial unit vector, and use the local orthonormal directions r, θ, φ.

A half-turn about n reverses the θ and φ directions. Components with one index r and one tangential index change sign, so they are zero. A quarter-turn about n gives σ_θθ = σ_φφ and σ_θφ = −σ_φθ. Problem 3 adds σ_θφ = σ_φθ, so both of these shear components vanish. Here the symmetry of σ does real work: rotations alone would have allowed an antisymmetric pair.

Write S(r) = σ_rr and T(r) = σ_θθ = σ_φφ. In Cartesian components

σ_ij = T δ_ij + (S − T) n_i n_j.

From ∂_j n_i = (δ_ij − n_i n_j)/r follow n_j ∂_j n_i = 0 and ∂_j n_j = 2/r. Then

∂_j σ_ij = [T′ + (S − T)′ + 2(S − T)/r] n_i = [S′ + 2(S − T)/r] n_i.

The equation of motion becomes

dS/dr + 2(S − T)/r + ρ b_r = ρ Dv_r/Dt.

The term without a derivative of stress comes from ∂_j n_j = 2/r, the spreading of the radial directions.

PROBLEM 5. The force carried by the wall

A wall at rest fills a < r < b, where b now denotes the outer radius, and there is no body force. Gas at pressure p fills the void, the outer surface is free of traction, and surface stress is set to zero. Find the total tension across a plane through the centre.

Solution. Multiply the static radial equation by r² to get d(r²S)/dr = 2rT. The boundary conditions are S(a) = −p and S(b) = 0. Integration gives

∫_a^b T 2πr dr = π [b² S(b) − a² S(a)] = π a² p.

The left side is the tension on the annular cut through the wall. The right side is the force of the gas on the circular cross-section of the void. No law relating stress to strain has entered, so the total holds for any wall that meets the stated premises.

PROBLEM 6. How the stress is distributed

Let the wall be a homogeneous, isotropic, linearly elastic solid with bulk modulus K > 0 and shear modulus G > 0. It is free of stress before the gas is admitted, and its strains are small. Find S, T and the radial displacement u.

Solution. The strains are u′ along r and u/r along θ and φ. With λ = K − 2G/3, Hooke's law is

S = λ(u′ + 2u/r) + 2G u′
T = λ(u′ + 2u/r) + 2G u/r.

Inserting these in S′ + 2(S − T)/r = 0 gives

(λ + 2G) d/dr (u′ + 2u/r) = 0.

Since λ + 2G = K + 4G/3 > 0, the sum u′ + 2u/r is a constant, called c. Then (r²u)′ = c r², and u = c r/3 + B/r². The stresses are

S = K c − 4GB/r³
T = K c + 2GB/r³.

S(b) = 0 gives K c = 4GB/b³, and S(a) = −p gives 4GB = p a³b³/(b³ − a³). With P = p a³/(b³ − a³) the solution is

S = P (1 − b³/r³)
T = P (1 + b³/(2r³))
u = (P/K) r/3 + P b³/(4G r²).

K and G have dropped out of the stresses and remain in the displacement.

PROBLEM 7. The tungsten wall, and the carbide one

Apply the result to a void of assumed radius a = 100 nm in a tungsten shell of assumed outer radius b = 300 nm, with an assumed gas pressure p = 100 MPa.

Solution. Blaschke's compiled room-temperature constants for bcc tungsten are C11 = 522.39 GPa, C12 = 204.37 GPa and C44 = 160.58 GPa. An elastically isotropic cubic crystal has 2C44/(C11 − C12) = 1, and here the ratio is 1.01. The wall is therefore modelled as isotropic, with the Voigt averages

K = (C11 + 2C12)/3 = 310 GPa
G = (C11 − C12 + 3C44)/5 = 160 GPa.

The pressure scale is P = 3.85 MPa. The stresses through the wall are:

r = 100 nm: S = −100 MPa, T = 55.8 MPa
r = 200 nm: S = −9.13 MPa, T = 10.3 MPa
r = 300 nm: S = 0, T = 5.77 MPa

The wall is compressed along r and stretched along θ and φ. The tension is largest at the void, because T falls as r grows, and there it exceeds half the gas pressure. The total tension across a central plane is π a² p = 3.14 µN, as Problem 5 requires.

The void surface moves outward by u(a) = 0.0166 nm. The tangential strain there is u(a)/a = 1.66 × 10⁻⁴, which is consistent with the small-strain premise.

Now replace the metal by tungsten carbide, modelled under the premises of Problem 6, and keep a, b and p. Every stress in the list stays the same, because S and T contain neither K nor G. The displacement has to be recalculated with the moduli of the carbide.

So the three answers are these. Symmetry follows from angular momentum when body couples, couple stresses and spin are absent. The extra radial term is part of the divergence of σ. And in this model the change of wall material alters the displacement through K and G, but not the stresses.